# H/D rate ratio for a breaking Si-H bond at 500 K: a numerical check

```python
# Result under test: when a Si-H stretch (wavenumber nu_H) loses all its
# zero-point energy at the transition state, the semiclassical rate ratio is
#   k_H/k_D = exp[h c (nu_H - nu_D) / (2 kB T)],  nu_D = nu_H sqrt(mu_H/mu_D),
# about 2.4 for nu_H = 2150 cm^-1 and T = 500 K.
# mu: Si-H or Si-D reduced mass; kT: thermal energy in cm^-1; ZPE: zero-point
# energy; TS: transition state. Energies are in cm^-1, lengths in angstrom,
# masses in u and force constants in N/m unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

amu = sc.atomic_mass
wavenumber_J = sc.h * sc.c * 100.0
eV_cm = sc.e / wavenumber_J
m_H = (sc.m_p + sc.m_e) / amu
m_D = (sc.physical_constants["deuteron mass"][0] + sc.m_e) / amu
m_Si = 27.97693            # silicon-28, input
nu_H = 2150.0
T = 500.0


def thermal(temp):
    return sc.k * temp / wavenumber_J


kT = thermal(T)
mu_H = m_H * m_Si / (m_H + m_Si)
mu_D = m_D * m_Si / (m_D + m_Si)
iso = np.sqrt(mu_H / mu_D)
nu_D = nu_H * iso
zpe_diff = 0.5 * (nu_H - nu_D)
kie = np.exp(zpe_diff / kT)
force_const = mu_H * amu * (2 * np.pi * sc.c * 100 * nu_H) ** 2


def modes(masses, bond_forces):
    """Collinear normal modes from the Cartesian Hessian; imaginary are < 0."""
    n = len(masses)
    stretch = np.zeros((n - 1, n))
    for i in range(n - 1):
        stretch[i, i], stretch[i, i + 1] = -1.0, 1.0
    hess = stretch.T @ np.array(bond_forces, float) @ stretch
    root = np.sqrt(np.array(masses) * amu)
    val, vec = np.linalg.eigh(hess / np.outer(root, root))
    freq = np.sign(val) * np.sqrt(abs(val)) / (2 * np.pi * sc.c * 100)
    return freq, vec


# Isotope shift of the free bond against the two-atom Hessian
for mass, nu in ((m_H, nu_H), (m_D, nu_D)):
    found = modes([m_Si, mass], [[force_const]])[0][-1]
    assert abs(found - nu) < 1e-5 * nu


def grid_levels(mu, potential, x):
    """Eigenvalues on a uniform sinc grid."""
    dx = x[1] - x[0]
    unit = sc.hbar**2 / (2 * mu * amu * (dx * 1e-10) ** 2) / wavenumber_J
    d = np.subtract.outer(np.arange(len(x)), np.arange(len(x)))
    safe = np.where(d == 0, 1, d)
    kin = np.where(d == 0, np.pi**2 / 3, 2.0 * (-1.0) ** abs(d) / safe**2)
    return np.linalg.eigvalsh(unit * kin + np.diag(potential))


# ZPE difference and full thermal ratio from numerically found levels
x = np.linspace(-1.2, 1.2, 181)
well = 0.5 * force_const * (x * 1e-10) ** 2 / wavenumber_J
lev_H = grid_levels(mu_H, well, x)
lev_D = grid_levels(mu_D, well, x)
assert abs((lev_H[0] - lev_D[0]) - zpe_diff) < 0.01
Q_H, Q_D = (np.exp(-lev / kT).sum() for lev in (lev_H, lev_D))
excited = (1 - np.exp(-nu_H / kT)) / (1 - np.exp(-nu_D / kT))
assert abs(Q_D / Q_H - kie * excited) < 1e-4
assert abs(kie - 2.4) < 0.05

# Collinear Si-H-Si saddle: centred and early
f_bond, f_cross = 50.0, 80.0
centred = [[f_bond, f_cross], [f_cross, f_bond]]
early = [[200.0, 70.0], [70.0, 10.0]]
cen_H, vec_H = modes([m_Si, m_H, m_Si], centred)
cen_D, _ = modes([m_Si, m_D, m_Si], centred)
ear_H, _ = modes([m_Si, m_H, m_Si], early)
ear_D, _ = modes([m_Si, m_D, m_Si], early)
sym_formula = np.sqrt((f_bond + f_cross) / (m_Si * amu))
sym_formula /= 2 * np.pi * sc.c * 100
assert cen_H[0] < -100 and ear_H[0] < -100
assert abs(cen_H[-1] - sym_formula) < 1e-5
assert abs(cen_H[-1] - cen_D[-1]) < 1e-5
assert abs(vec_H[1, -1]) < 1e-7
early_shift = 0.5 * (ear_H[-1] - ear_D[-1])
kie_early = np.exp((zpe_diff - early_shift) / kT)
assert early_shift > 10 and kie_early < kie

# Translational mass factor and the classical limit from explicit level sums
trans = np.sqrt((2 * m_Si + m_H) * (m_Si + m_D)
                / ((2 * m_Si + m_D) * (m_Si + m_H)))
hot = thermal(1.0e6)
n = np.arange(20000)
hot_ratio = (np.exp(-(n + 0.5) * nu_D / hot).sum()
             / np.exp(-(n + 0.5) * nu_H / hot).sum())
imag_ratio = cen_H[0] / cen_D[0]
assert abs(hot_ratio * trans - imag_ratio) < 1e-5

# Tunnelling through V0 sech^2(x/a), curvature matched to the centred saddle
V0 = 1.0 * eV_cm


def eckart(E, w):
    num = np.sinh(2 * np.pi * np.sqrt(E * V0) / w) ** 2
    return num / (num + np.cosh(0.5 * np.pi
                                * np.sqrt(16 * V0**2 / w**2 - 1)) ** 2)


def transmission_ode(E, w):
    """Transmission by integrating the Schroedinger equation backwards."""
    wave, edge = 2 * np.sqrt(E * V0) / w, 10.0

    def rhs(y, s):
        k2 = 4 * V0 / w**2 * (E - V0 / np.cosh(y) ** 2)
        return [s[1], -k2 * s[0]]

    start = np.exp(1j * wave * edge) * np.array([1.0, 1j * wave])
    end = solve_ivp(rhs, (edge, -edge), start, method="DOP853",
                    rtol=1e-9, atol=1e-11).y[:, -1]
    return 4 / abs(end[0] + end[1] / (1j * wave)) ** 2


w_H, w_D = -cen_H[0], -cen_D[0]
for w in (w_H, w_D):
    for part in (0.92, 1.03):
        p = eckart(part * V0, w)
        assert abs(transmission_ode(part * V0, w) / p - 1) < 1e-4


def tunnel_factor(w, low=0.0):
    E = np.linspace(low, V0 + 30 * kT, 40001)
    y = eckart(E, w) * np.exp(-(E - V0) / kT) / kT
    return np.sum(0.5 * (y[1:] + y[:-1])) * (E[1] - E[0])


kap_H, kap_D = tunnel_factor(w_H), tunnel_factor(w_D)
# Energies below the reactant zero-point level must not matter
assert abs(tunnel_factor(w_H, nu_H / 2) / kap_H - 1) < 1e-4
tunnel = kap_H / kap_D
assert tunnel > 1

# Anharmonic bond: Morse well whose H fundamental equals nu_H
depth = 4.0 * eV_cm
w_e = brentq(lambda w: w - w**2 / (2 * depth) - nu_H, nu_H, 1.2 * nu_H)
k_e = mu_H * amu * (2 * np.pi * sc.c * 100 * w_e) ** 2
a_morse = np.sqrt(k_e / (2 * depth * wavenumber_J)) * 1e-10
xm = np.linspace(-0.8, 2.5, 281)
morse = depth * (1 - np.exp(-a_morse * xm)) ** 2
mor_H = grid_levels(mu_H, morse, xm)
mor_D = grid_levels(mu_D, morse, xm)
zpe_morse = 0.5 * w_e * (1 - iso) - w_e**2 * (1 - iso**2) / (16 * depth)
assert abs(mor_H[1] - mor_H[0] - nu_H) < 0.1
assert abs(mor_H[0] - mor_D[0] - zpe_morse) < 0.1
kie_morse = np.exp(zpe_morse / kT)

# Two bends that stiffen at the transition state
bend_R, bend_T = 650.0, 750.0


def bend_factor(scale):
    return (np.sinh(scale * bend_R / (2 * kT))
            / np.sinh(scale * bend_T / (2 * kT))) ** 2


bends = bend_factor(1.0) / bend_factor(iso)
assert bends < 1
kie_root2 = np.exp(0.5 * nu_H * (1 - 1 / np.sqrt(2)) / kT)
one_mode = kie * excited


def show(label, value, digits, unit=""):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Temperature", T, 0, "K")
show("Thermal energy kT", kT, 1, "cm^-1")
show("Mass of H", m_H, 4, "u")
show("Mass of D", m_D, 4, "u")
show("Mass of Si-28", m_Si, 4, "u")
show("Reduced mass Si-H", mu_H, 4, "u")
show("Reduced mass Si-D", mu_D, 4, "u")
show("Frequency ratio D/H", iso, 4)
show("Si-H stretch", nu_H, 0, "cm^-1")
show("Si-D stretch", nu_D, 1, "cm^-1")
show("Si-H force constant", force_const, 1, "N/m")
show("ZPE of Si-H", nu_H / 2, 1, "cm^-1")
show("ZPE of Si-D", nu_D / 2, 1, "cm^-1")
show("ZPE difference", zpe_diff, 1, "cm^-1")
show("ZPE difference", 1000 * zpe_diff / eV_cm, 1, "meV")
show("Exponent", zpe_diff / kT, 4)
show("MAIN RESULT kH/kD, ZPE only, 500 K", kie, 3)
show("kH/kD, ZPE only, 300 K", np.exp(zpe_diff / thermal(300)), 2)
show("kH/kD, ZPE only, 800 K", np.exp(zpe_diff / thermal(800)), 2)
show("kH/kD with the root-2 shortcut, 500 K", kie_root2, 3)
show("Excited-level factor", excited, 4)
show("kH/kD with excited levels", one_mode, 3)
show("kH/kD from grid levels", Q_D / Q_H, 3)
show("Collinear translational factor", trans, 4)
show("kH/kD, collinear, no tunnelling", one_mode * trans, 3)
show("Classical limit of collinear kH/kD", hot_ratio * trans, 4)
show("Ratio of imaginary frequencies H/D", imag_ratio, 4)
print("Centred TS force constants f, f, f12: "
      f"{f_bond:.0f}, {f_bond:.0f}, {f_cross:.0f} N/m")
show("Centred TS imaginary frequency, H", w_H, 0, "i cm^-1")
show("Centred TS imaginary frequency, D", w_D, 0, "i cm^-1")
show("Centred TS real stretch, H", cen_H[-1], 1, "cm^-1")
show("Centred TS real stretch, D", cen_D[-1], 1, "cm^-1")
print("Early TS force constants f1, f2, f12: "
      f"{early[0][0]:.0f}, {early[1][1]:.0f}, {early[0][1]:.0f} N/m")
show("Early TS imaginary frequency, H", -ear_H[0], 0, "i cm^-1")
show("Early TS real stretch, H", ear_H[-1], 0, "cm^-1")
show("Early TS real stretch, D", ear_D[-1], 0, "cm^-1")
show("Early TS retained ZPE difference", early_shift, 1, "cm^-1")
show("kH/kD, early TS, ZPE only", kie_early, 2)
show("Bare barrier for tunnelling", V0 / eV_cm, 1, "eV")
show("Eckart tunnelling factor, H", kap_H, 3)
show("Eckart tunnelling factor, D", kap_D, 3)
show("Tunnelling factor ratio H/D", tunnel, 3)
show("kH/kD, collinear, with tunnelling", one_mode * trans * tunnel, 2)
show("Morse well depth", depth / eV_cm, 1, "eV")
show("Morse harmonic wavenumber, H", w_e, 1, "cm^-1")
show("Morse ZPE difference", zpe_morse, 1, "cm^-1")
show("kH/kD, Morse ZPE only", kie_morse, 3)
show("Each of two bends, reactant, H", bend_R, 0, "cm^-1")
show("Each of two bends, TS, H", bend_T, 0, "cm^-1")
show("Factor from stiffer bends", bends, 3)
show("kH/kD, ZPE only times bend factor", kie * bends, 2)
print("PASS")
```

Running it gives:

```
Temperature: 500 K
Thermal energy kT: 347.5 cm^-1
Mass of H: 1.0078 u
Mass of D: 2.0141 u
Mass of Si-28: 27.9769 u
Reduced mass Si-H: 0.9728 u
Reduced mass Si-D: 1.8788 u
Frequency ratio D/H: 0.7196
Si-H stretch: 2150 cm^-1
Si-D stretch: 1547.0 cm^-1
Si-H force constant: 264.9 N/m
ZPE of Si-H: 1075.0 cm^-1
ZPE of Si-D: 773.5 cm^-1
ZPE difference: 301.5 cm^-1
ZPE difference: 37.4 meV
Exponent: 0.8675
MAIN RESULT kH/kD, ZPE only, 500 K: 2.381
kH/kD, ZPE only, 300 K: 4.25
kH/kD, ZPE only, 800 K: 1.72
kH/kD with the root-2 shortcut, 500 K: 2.474
Excited-level factor: 1.0097
kH/kD with excited levels: 2.404
kH/kD from grid levels: 2.404
Collinear translational factor: 1.0083
kH/kD, collinear, no tunnelling: 2.424
Classical limit of collinear kH/kD: 1.4013
Ratio of imaginary frequencies H/D: 1.4013
Centred TS force constants f, f, f12: 50, 50, 80 N/m
Centred TS imaginary frequency, H: 1014 i cm^-1
Centred TS imaginary frequency, D: 724 i cm^-1
Centred TS real stretch, H: 280.8 cm^-1
Centred TS real stretch, D: 280.8 cm^-1
Early TS force constants f1, f2, f12: 200, 10, 70 N/m
Early TS imaginary frequency, H: 211 i cm^-1
Early TS real stretch, H: 1162 cm^-1
Early TS real stretch, D: 871 cm^-1
Early TS retained ZPE difference: 145.9 cm^-1
kH/kD, early TS, ZPE only: 1.56
Bare barrier for tunnelling: 1.0 eV
Eckart tunnelling factor, H: 1.473
Eckart tunnelling factor, D: 1.213
Tunnelling factor ratio H/D: 1.215
kH/kD, collinear, with tunnelling: 2.94
Morse well depth: 4.0 eV
Morse harmonic wavenumber, H: 2226.9 cm^-1
Morse ZPE difference: 307.6 cm^-1
kH/kD, Morse ZPE only: 2.423
Each of two bends, reactant, H: 650 cm^-1
Each of two bends, TS, H: 750 cm^-1
Factor from stiffer bends: 0.959
kH/kD, ZPE only times bend factor: 2.28
PASS
```
